# Why Defect Concentrations Do Not Depend on the Elemental Energy Zero

In a model of arsenic-doped silicon at 1300 K, a perfect 64-atom cell has energy 0 eV if energies are counted from the elemental solids, and −294.40 eV if they are counted from free atoms. Both descriptions give $7.5\times10^{18}\ \mathrm{cm^{-3}}$ ionized arsenic atoms and $5.5\times10^{8}\ \mathrm{cm^{-3}}$ neutral vacancies. Yet if the atomic zero is combined with the chemical potentials that belonged to the solid zero, the neutral vacancy density drops by nearly eighteen powers of ten. The energy zero therefore enters more than one term, and the terms must be followed separately.

## What is being counted

A defect $D$ is made by adding $n_i$ atoms of element $i$ to a perfect crystal; $n_i$ is negative for atoms taken out. For a silicon vacancy $n_{\rm Si}=-1$. For arsenic on a silicon site $n_{\rm Si}=-1$ and $n_{\rm As}=+1$. The atoms come from, or go to, large stocks. The chemical potential $\mu_i$ is the free energy a stock loses when it gives up one atom of $i$.

A defect of charge $q$ (in units of the elementary charge) has also given $q$ electrons to the bands. Their chemical potential is the Fermi level $E_F$, measured here from the valence band edge. The cell energy $E_D$ of a charged defect is quoted with these $q$ electrons at the valence band edge, so raising them to $E_F$ costs $qE_F$. The free energy needed to make one defect is then

$$E_f=E_D-E_{\rm bulk}-\sum_i n_i\mu_i+qE_F. \qquad (1)$$

The crystal has $N$ possible sites per unit volume, and the defect has $g$ spin states. Let $x=g\,e^{-E_f/kT}$. In a piece with $M$ sites, $k$ independent defects can be placed in $\binom{M}{k}$ ways, so their weight is $\binom{M}{k}x^k$. These weights add up to $(1+x)^M$. Differentiating with respect to $x$ and multiplying by $x$ brings down a factor $k$, which gives the mean number

$$\langle k\rangle=\frac{x\,M(1+x)^{M-1}}{(1+x)^M}=\frac{Mx}{1+x}.$$

For $x\ll1$ the concentration is

$$c=N g\,e^{-E_f/kT}. \qquad (2)$$

This is the dilute limit: defects neither compete for sites nor interact.

## First contribution: the cell energies

Choose a zero $a_i$ for each element. Counting a cell's energy from these zeros means subtracting $a_i$ for every atom in it:

$$E_D^{(a)}=E_D-\sum_i N_i^D a_i,\qquad E_{\rm bulk}^{(a)}=E_{\rm bulk}-\sum_i N_i^{\rm bulk}a_i .$$

Since $N_i^D-N_i^{\rm bulk}=n_i$, the difference is

$$E_D^{(a)}-E_{\rm bulk}^{(a)}=E_D-E_{\rm bulk}-\sum_i n_i a_i. \qquad (3)$$

The atoms common to both cells drop out. The atoms exchanged do not, so the cell difference by itself depends on the zero.

Let the zero move from the solid to the free atom. The free atom lies higher by the cohesive energy $C_i=e_i^{\rm atom}-e_i^{\rm solid}>0$, so $a_i$ rises by $C_i$ and the cell difference changes by $-\sum_i n_iC_i$. In the example $C_{\rm Si}=4.60$ eV and $C_{\rm As}=3.00$ eV. The cell difference of a vacancy rises by 4.60 eV, and that of substitutional arsenic by $4.60-3.00=1.60$ eV.

The model cells are as follows, in eV.

| Cell | from solids | from atoms |
|---|---:|---:|
| bulk | 0.00 | −294.40 |
| As⁰ | 0.80 | −292.00 |
| As⁺ | 0.05 | −292.75 |
| V⁰ | 3.60 | −286.20 |
| V⁻ | 4.00 | −285.80 |
| V²⁻ | 4.70 | −285.10 |

The second column follows from the first by subtracting 4.60 eV per silicon atom and 3.00 eV per arsenic atom. For As⁺, with 63 silicon atoms and one arsenic atom, $0.05-63(4.60)-3.00=-292.75$ eV.

## Second contribution: the chemical potentials

The relative chemical potential is $\Delta\mu_i^{(a)}=\mu_i-a_i$. Its contribution to the formation energy is

$$-\sum_i n_i\Delta\mu_i^{(a)}=-\sum_i n_i\mu_i+\sum_i n_i a_i. \qquad (4)$$

Adding (3) and (4), the terms $-\sum n_ia_i$ and $+\sum n_ia_i$ cancel:

$$E_D^{(a)}-E_{\rm bulk}^{(a)}-\sum_i n_i\Delta\mu_i^{(a)}+qE_F=E_f. \qquad (5)$$

No property of atoms or solids was used. Any constants $a_i$ will do, provided the same ones stand in both contributions. For the change from solids to atoms, the consistent shift is

$$\Delta\mu_i^{\rm atom}=\Delta\mu_i^{\rm solid}-C_i. \qquad (6)$$

The sign is negative because the same stock is now measured from a higher zero.

In the example the crystal is in equilibrium with solid silicon, so $\Delta\mu_{\rm Si}=0$ on the solid zero and −4.60 eV on the atomic zero. The arsenic source is chosen 0.50 eV below solid arsenic, which makes $\Delta\mu_{\rm As}=-0.50$ eV or −3.50 eV. For As⁺ at $E_F=0$ the two sums are

$$\text{solids: } 0.05-0.00-[-(0.00)+(-0.50)]=0.55\ \mathrm{eV},$$

$$\text{atoms: } -292.75+294.40-[-(-4.60)+(-3.50)]=1.65-1.10=0.55\ \mathrm{eV}.$$

For V⁰ they are $3.60$ eV and $8.20-4.60=3.60$ eV.

The same thing can be written in a second way: keep absolute cell energies and write $\mu_i=a_i+\Delta\mu_i^{(a)}$. The first contribution then does not move at all, and the shift cancels inside $\mu_i$ itself.

The physical reason is conservation of atoms. Crystal and stocks together hold a fixed number $N_i^{\rm tot}$ of each element. New zeros subtract $\sum_i N_i^{\rm tot}a_i$ from the total energy of every arrangement, whether an atom sits in the crystal or in a stock. A constant common to all arrangements multiplies all Boltzmann weights by one factor and leaves their ratios alone.

## Third contribution: the electrons

The term $qE_F$ contains no elemental zero, because the reference atoms and solids are neutral. But $E_F$ is not given in advance. It follows from charge neutrality, which involves all the charged defects:

$$p+c_{\rm As^+}-n-c_{\rm V^-}-2c_{\rm V^{2-}}=0. \qquad (7)$$

Here $n$ and $p$ are the electron and hole densities. At any trial value of $E_F$, every term in (7) is independent of the zero: the defect terms by (5), and $n$ and $p$ because they depend on the bands alone. The root is therefore the same, and so are all concentrations.

The size of the root can be found by hand. Take a gap $E_g=0.80$ eV, band densities $N_c=3\times10^{20}$ and $N_v=2\times10^{20}\ \mathrm{cm^{-3}}$, $N=5\times10^{22}\ \mathrm{cm^{-3}}$ and $kT=0.1120$ eV. With Boltzmann statistics and $y=e^{-E_F/kT}$,

$$n=\frac{N_c e^{-E_g/kT}}{y},\qquad p=N_v y,\qquad c_{\rm As^+}=N e^{-0.55\,\mathrm{eV}/kT}\,y,$$

where $g=1$ for As⁺. The charged vacancies number about $10^9\ \mathrm{cm^{-3}}$ and can be dropped from (7). Then $n=p+c_{\rm As^+}$, or

$$y^2=\frac{N_ce^{-E_g/kT}}{N_v+Ne^{-0.55\,\mathrm{eV}/kT}}
\approx\frac{2.4\times10^{17}}{2.0\times10^{20}+3.7\times10^{20}}\approx4.2\times10^{-4}.$$

Hence $y\approx0.020$ and $E_F=-kT\ln y\approx0.436$ eV. A numerical root search that keeps the vacancies gives 0.436 eV with either zero. The densities are $c_{\rm As^+}=7.5\times10^{18}$, $p=4.1\times10^{18}$ and $n=1.16\times10^{19}\ \mathrm{cm^{-3}}$. The formation energy of As⁺ is $0.55+0.436=0.986$ eV.

## The same count with no zero at all

The arsenic density can also be obtained without an elemental zero or a Fermi level. Take a closed box of volume $\Omega=10^{-16}\ \mathrm{cm^3}$, about 46 nm on a side, with $M=N\Omega=5\times10^6$ sites. The energy $w$ of moving one arsenic atom from its source into the crystal, and the displaced silicon atom to the silicon stock, is a difference between two states of the same atoms: $w_+=0.55$ eV for As⁺ with its electron at the valence edge, and $w_0=1.30$ eV for As⁰. With $d$ ionized donors and $h$ holes, neutrality fixes the number of electrons at $d+h$. The weight is

$$W=\binom{M}{d}\left(1+2e^{-w_0/kT}\right)^{M-d}e^{-dw_+/kT}\,
\frac{(N_c\Omega e^{-E_g/kT})^{d+h}}{(d+h)!}\,\frac{(N_v\Omega)^h}{h!}.$$

The second factor sums over neutral arsenic, with $g=2$, on the remaining sites. The factorials appear because carriers of one kind are indistinguishable. Summing $W$ numerically over $d$ and $h$ gives a mean of 753.4 ionized donors. Formula (2), with either zero, gives 753.6. The closed box includes competition for sites and neutrality of a finite volume, which (2) and (7) leave out; their separate shares in the small difference were not determined.

## What a missed shift costs

Suppose the cells are counted from free atoms but the old values $\Delta\mu_i^{\rm solid}$ are kept. The first contribution has moved by $-\sum n_iC_i$ and the second has not, so

$$E_f^{\rm wrong}=E_f-\sum_i n_iC_i. \qquad (8)$$

For a vacancy the error is +4.60 eV. The neutral vacancy density is multiplied by $e^{-4.60/0.1120}\approx1.5\times10^{-18}$ and falls from $5.5\times10^8$ to $8\times10^{-10}\ \mathrm{cm^{-3}}$.

For arsenic the two cohesive energies partly cancel, leaving +1.60 eV. Neutral arsenic is multiplied by $e^{-1.60/0.1120}\approx6\times10^{-7}$. Ionized arsenic falls somewhat less, being multiplied by about $1.1\times10^{-6}$, because the Fermi level responds. With almost no donors left, $n=p$, which puts it at

$$E_F=\frac{E_g}{2}+\frac{kT}{2}\ln\frac{N_v}{N_c}=0.377\ \mathrm{eV}.$$

This is 0.059 eV lower than before and favours the positive charge state by $e^{0.059/0.1120}\approx1.7$, which accounts for the difference between the two factors.

If only the arsenic zero is moved and its $\Delta\mu$ is not, the error is −3.00 eV. At the original Fermi level the formation energy of As⁰ becomes $1.30-3.00=-1.70$ eV. Equation (2) would then predict more arsenic atoms than there are sites, which is outside its range.

Keeping the number $\Delta\mu_i$ while moving the zero is thus a physical change: it replaces the stocks by others whose energy per atom is higher by $C_i$. A silicon stock at the free-atom energy could not be in equilibrium with the crystal, since each atom that joined the crystal would release 4.60 eV.

Some quantities do not reveal the fault. A charge-transition level is the Fermi level at which two charge states of one defect have equal formation energy. For arsenic, $0.05+E_F=0.80$ gives the (+/0) level at 0.75 eV. The vacancy levels are $4.00-3.60=0.40$ eV for (0/−) and $4.70-4.00=0.70$ eV for (−/2−). Both charge states contain the same atoms, so the error in (8) is common to them and drops out. Correct transition levels are therefore no evidence that the chemical potentials are right. The error also vanishes for a separated vacancy and self-interstitial taken together, because their $n_{\rm Si}$ add to zero.

## Limits on the potentials, and a compound host

The allowed range of $\Delta\mu$ must move with the zero. In the model, which leaves out the thermal energy of the stocks, solid arsenic would form if $\mu_{\rm As}$ exceeded its energy per atom. The ceiling is therefore $\Delta\mu_{\rm As}=0$ on the solid zero and −3.00 eV on the atomic zero. The source lies 0.50 eV below the ceiling in both. Real arsenic is not solid at 1300 K, so its liquid or vapour, or a compound with silicon, sets the actual ceiling. That ceiling moves with the zero in the same way.

In silicon carbide neither element need be present as a solid. Equilibrium with the crystal requires $\mu_{\rm Si}+\mu_{\rm C}=e_{\rm SiC}$, the energy per formula unit. Define $H=e_{\rm Si}^{\rm solid}+e_{\rm C}^{\rm solid}-e_{\rm SiC}>0$. On the solid zeros,

$$\Delta\mu_{\rm Si}+\Delta\mu_{\rm C}=-H .$$

Since neither potential may exceed 0, $-H\le\Delta\mu_{\rm Si}\le0$. On the atomic zeros, (6) gives

$$\Delta\mu_{\rm Si}+\Delta\mu_{\rm C}=-H-C_{\rm Si}-C_{\rm C},\qquad
-H-C_{\rm Si}\le\Delta\mu_{\rm Si}\le-C_{\rm Si}.$$

The window is displaced but keeps its width $H$. Its carbon-rich and silicon-rich ends describe the same growth conditions as before, so the range of vacancy concentrations is the same.

## Weighing what the model leaves out

The following effects change the predicted densities. Each enters through the bands, the charges, a defect's own free energy or the thermal energy of a stock, and none reopens the choice of zero.

**Carrier statistics.** Replacing Boltzmann by Fermi–Dirac occupation for electrons and holes lowers the As⁺ density by about 0.5 %.

**Screening.** With a relative permittivity of 12, the charges $n+p+c_{\rm As^+}$ give a Debye length $\lambda=1.8$ nm. Each unit charge is lowered by $e^2/(8\pi\varepsilon\lambda)=0.034$ eV, with $\varepsilon$ the permittivity. This multiplies $n$, $p$ and $c_{\rm As^+}$ alike by $e^{0.034/0.1120}\approx1.35$, so (7) keeps its root. The mean distance between charges exceeds $\lambda$, so this is an estimate of size.

**Band gap.** With the other inputs fixed, $c_{\rm As^+}\propto y\propto e^{-E_g/2kT}$. A gap larger by 0.05 eV multiplies the As⁺ density by 0.80.

**Vacancy entropy.** An assumed formation entropy of $3k$ multiplies vacancy densities by $e^3\approx20$.

**Pairing.** An assumed arsenic–vacancy binding energy of 1.2 eV, with four neighbour sites, gives $4(c_{\rm As^+}/N)e^{1.2/0.1120}\approx27$ pairs per free V²⁻. The free-vacancy densities then understate the total, while the arsenic tied up is negligible.

**Thermal energy of the reference.** Treat each silicon atom as three oscillators of characteristic temperature 500 K. Their free energy at 1300 K, zero-point part included, is −0.32 eV per atom. If it is put into $\mu_{\rm Si}$ but left out of the cells, the neutral vacancy density comes out 17 times too large. Charged vacancies are overestimated by more: substitutional arsenic also sends a silicon atom to the stock, so its density rises too and lifts $E_F$. If every silicon atom in the cells carries it too, it cancels as $a_i$ does in (5). What survives is the difference between vibrations near the defect and in the bulk, which is the formation entropy above.

## Beside real silicon

The gap, band densities, cohesive energies and vacancy energy are round values in the rough range of silicon near 1300 K; the absolute cell energies behind them are model inputs, not electronic-structure results. An arsenic density near $10^{19}\ \mathrm{cm^{-3}}$ is moderate, while heavily doped contact regions reach roughly $10^{20}\ \mathrm{cm^{-3}}$ or more. The assumption most plainly broken in devices is equilibrium with an arsenic source: implanted arsenic is set by the dose. A layer implanted to $10^{20}\ \mathrm{cm^{-3}}$ holds about 13 times the model's As⁺ density, whatever $\mu_{\rm As}$ would have allowed. Its total arsenic density is then a given number. Where a separate neutral donor level exists, that level and $E_F$ divide the total between As⁺ and As⁰ when (7) is solved. Screening makes the level uncertain already at the model's density. Freeing the electron leaves two charges, each lowered by about 0.034 eV, and together this exceeds the 0.05 eV between the (+/0) level and the conduction band. The As⁰ density is therefore only a model value. Near $10^{20}\ \mathrm{cm^{-3}}$ screening is stronger still, and the Boltzmann form for electrons becomes doubtful. Vacancies that still equilibrate with the crystal surface keep a formation energy containing $\mu_{\rm Si}$, and for them the consistent shift (6) remains necessary.
